## Shelf life of a silica concentrate and the barrier that dilution changes

A colloidal silica concentrate with 30 wt% solids is stored at 25 °C. Its shelf life is defined here as the time $t_{1/2}$ in which coagulation halves the number of particles per volume, where a single sphere and an aggregate each count as one particle. The pair potential is worked out for a sample diluted with deionised water, and the shelf life is wanted for the undiluted concentrate.

### Model and notation

The spheres are identical, with radius $a$, centre distance $r$ and surface separation $h=r-2a$. The pair energy is $V$, and $u=V/kT$. A prime means a derivative with respect to $r$, which equals the derivative with respect to $h$. The subscript c marks the concentrate and d the diluted sample. The model potential is

$$u(h)=Z\,e^{-\kappa h}-\frac{G}{h},\qquad Z=\frac{32\pi\varepsilon_r\varepsilon_0 a\,kT}{e^2}\tanh^2\!\frac{e\psi}{4kT},\qquad G=\frac{A\,a}{12\,kT}.$$

The first term is the double-layer repulsion for a 1:1 salt in the Derjaguin and superposition approximations, with surface potential $\psi$. The second is the van der Waals attraction at close approach, with Hamaker constant $A$. The model uses this form at every separation that matters and keeps $\psi$ fixed on dilution. The screening constant follows from the salt concentration $s$ in the liquid, which for a 1:1 salt is the ionic strength:

$$\kappa^2=\frac{2e^2N_A s}{\varepsilon_r\varepsilon_0 kT}.$$

Counterions released by the particles are left out of $s$. The parameters describe a model slurry.

| Quantity | Value | Status |
|---|---|---|
| salt in the liquid of the concentrate, $s_c$ | 40 mol/m³ | given |
| volume dilution factor of the sample, $f$ | 10 | given |
| particle radius $a$ | 30 nm | assumed |
| surface potential $\psi$ | 45 mV | assumed |
| Hamaker constant $A/kT$ | 2 | assumed |
| relative permittivity $\varepsilon_r$ | 78 | assumed |
| viscosity of the liquid $\eta$ | 0.0009 Pa s | assumed |
| density of the silica | 2.2 g/cm³ | assumed |
| density of the liquid | 1.0 g/cm³ | assumed |

With additive volumes, the mass fraction $w$ of solids gives the volume fraction

$$\phi=\frac{w/\rho_s}{w/\rho_s+(1-w)/\rho_l},$$

which is 0.163. The number density $n_c=3\phi/(4\pi a^3)$ is then 1.44 × 10²¹ m⁻³.

### Rate law and stability ratio

Each sphere diffuses with $D=kT/(6\pi\eta a)$, and a pair with the relative diffusion coefficient $2D$ at all distances. This is the premise of no hydrodynamic correction. Let $c(r)$ be the steady concentration of spheres around a chosen one, with $c\to n$ far away and $c\,e^{u}=0$ at contact. The inward flow is

$$J=4\pi r^2\,2D\,(c'+c\,u')=8\pi D\,r^2e^{-u}\,(c\,e^{u})'.$$

Since $J$ does not depend on $r$, dividing by $r^2e^{-u}$ and integrating from contact to infinity gives

$$J=\frac{8\pi D\,n}{\int_{2a}^{\infty}e^{u}\,r^{-2}\,dr}.$$

For $u=0$ the integral is $1/(2a)$ and the flow is $J_0=16\pi Da\,n$. The Fuchs stability ratio is therefore

$$W=\frac{J_0}{J}=2a\int_{2a}^{\infty}\frac{e^{u}}{r^2}\,dr .$$

Counting each pair once gives $nJ/2$ encounters per volume and time, and each encounter removes one particle from the count. If aggregates coagulate with the same rate constant as single spheres,

$$\frac{dn}{dt}=-\frac{8\pi Da}{W}\,n^2=-\frac{4kT}{3\eta W}\,n^2,\qquad \frac1n-\frac1{n_0}=\frac{4kT}{3\eta W}\,t .$$

Setting $n=n_0/2$ gives

$$t_{1/2}=\frac{3\eta W}{4kT\,n_0}.$$

A sharp barrier at $h_m\ll 2a$ allows two simplifications: $r^{-2}$ is replaced by $(2a)^{-2}$, and $u$ by $u_m-\tfrac12|u_m''|(h-h_m)^2$. The Gaussian integral then yields

$$W=\frac{1}{2a}\sqrt{\frac{2\pi kT}{|V_m''|}}\;e^{V_m/kT}.$$

The model neglects the effect of other particles on an approaching pair and applies these relations to both samples, each with its own $V_m$, $V_m''$ and $n_0$.

### A wrong attempt

**The following calculation is wrong, and so is its answer.**

1. *Salt in the diluted sample.* One volume of concentrate contains the liquid volume $1-\phi$. After dilution to the volume $f$, the liquid volume is $f-\phi$. Conservation of salt gives $s_d=s_c(1-\phi)/(f-\phi)$, which is 3.40 mol/m³. The Debye length $1/\kappa_d$ is 5.20 nm.

2. *Barrier in the diluted sample.* The inner root of $u'(h)=0$ lies at $h$ = 0.726 nm. There $V_m/kT$ is 42.4 and $|V_m''|/kT$ is 24.3 nm⁻². The sharp-barrier formula gives $W_d$ = 2.18 × 10¹⁶.

3. *Transfer to the concentrate.* Dilution changes the number of particles per volume but leaves the particles themselves unchanged. The barrier belongs to a pair of particles, so $V_{m,c}=V_{m,d}$, with the same curvature, and $W_c=W_d$.

4. *Shelf life.* With the number density of the concentrate, $t_{1/2}=3\eta W_d/(4kT\,n_c)$, which is 7.84 × 10⁴ years.

**Wrong answer: a shelf life of 7.84 × 10⁴ years.**

### The symptom

Repeat the four steps with a sample diluted by the factor 20 instead of 10. The stored concentrate is the same, so its shelf life must come out the same. The more dilute sample has a Debye length of 7.38 nm and a barrier of 44.6 $kT$. The attempt now assigns the concentrate a shelf life of 9.24 × 10⁵ years, which is 11.8 times the first answer.

The predicted life of the stored bottle thus depends on how much water was added to a sample that never went back into it. The number density $n_c$ and the viscosity are the same in both runs, so the discrepancy comes from $W$.

### The faulty line

The fault is in step 3, in the equation $V_{m,c}=V_{m,d}$. The particles are indeed unchanged, and in this model so are $Z$ and $G$. The pair energy also contains $\kappa$, however, which belongs to the liquid between the particles. Deionised water lowers $s$ and therefore $\kappa$, so the repulsion reaches further in the diluted sample than in the concentrate.

The separation $h$ = 0.726 nm, where the diluted sample has its maximum, shows the difference. The energy there is 42.4 $kT$ with $\kappa_d$, but 28.2 $kT$ with $\kappa_c$. The attraction $-G/h$ is the same in both values, so the whole difference is $Z(e^{-\kappa_d h}-e^{-\kappa_c h})$.

### The mended derivation

The barrier has to be found as a function of $\kappa$. Let $x=\kappa h_m$. The condition $u'(h_m)=0$ reads

$$Z\kappa\,e^{-\kappa h_m}=\frac{G}{h_m^2},\qquad\text{hence}\qquad x^2e^{-x}=\frac{G\kappa}{Z}.$$

The left side of the last equation rises from 0 at $x=0$ to $4/e^2$ at $x=2$ (here $e$ is the base of natural logarithms) and falls afterwards. For $G\kappa/Z<4/e^2$ there is thus one root with $0<x<2$. At this root $G/h_m=Zx\,e^{-x}$, and the height is

$$\frac{V_m}{kT}=Z\,(1-x)\,e^{-x}.$$

The second derivative is $u''=Z\kappa^2e^{-\kappa h}-2G/h^3$. With $G/h_m^3=Z\kappa^2e^{-x}/x$ it becomes

$$\frac{V_m''}{kT}=-Z\kappa^2e^{-x}\,\frac{2-x}{x}.$$

This is negative for $0<x<2$, so the root is a maximum. Its height is positive for $x<1$.

The response to salt follows from the total derivative of $u(h_m(\kappa),\kappa)$. The shift of $h_m$ contributes nothing, because $u'(h_m)=0$. What remains is

$$\frac{d(V_m/kT)}{d\ln\kappa}=-Z\,x\,e^{-x},\qquad \frac{d(V_m/kT)}{d\ln s}=-\tfrac12 Z\,x\,e^{-x},$$

where the second form uses $\kappa\propto s^{1/2}$. Both are negative, so the barrier falls as salt is added and rises on dilution with deionised water. Step 3 sets this derivative to zero.

The mended step 3 solves $x^2e^{-x}=G\kappa/Z$ separately for each liquid. Here $Z$ is 56.7 and $G$ is 5 nm.

| Quantity | Concentrate | Diluted sample |
|---|---|---|
| $s$ in mol/m³ | 40 | 3.40 |
| $1/\kappa$ in nm | 1.52 | 5.20 |
| $x=\kappa h_m$ | 0.277 | 0.140 |
| $h_m$ in nm | 0.420 | 0.726 |
| $V_m/kT$ | 31.0 | 42.4 |
| $\lvert V_m''\rvert/kT$ in nm⁻² | 116 | 24.3 |
| $W$ | 1.18 × 10¹¹ | 2.18 × 10¹⁶ |

The shelf life of the concentrate uses the left column throughout:

$$t_{1/2,c}=\frac{3\eta}{4kT\,n_c}\;\frac{1}{2a}\sqrt{\frac{2\pi kT}{|V_{m,c}''|}}\;e^{V_{m,c}/kT}.$$

The first factor, the halving time for $u=0$, is 1.14 × 10⁻⁴ s. Multiplication by $W_c$ gives

**Correct answer for the model concentrate: a shelf life of 156 days.**

The sharp-barrier formula can be checked against the Fuchs integral. Numerical integration of the model potential over separations from 0.05 nm to 5 nm gives 1.02 times the tabulated $W_c$ and 1.02 times the tabulated $W_d$. The approximation therefore does not account for the gap between the two answers.

The symptom has gone as well. The shelf life now depends on $\kappa_c$ and $n_c$, and the dilution factor of the sample does not enter.

### The size of the error

The wrong and the correct shelf life contain the same $\eta$, $T$ and $n_c$. Their ratio is

$$\frac{t_{\rm wrong}}{t_{1/2,c}}=\frac{W_d}{W_c}=\exp\!\left(\frac{V_{m,d}-V_{m,c}}{kT}\right)\sqrt{\frac{|V_{m,c}''|}{|V_{m,d}''|}} .$$

The barriers differ by 11.3 $kT$, which contributes a factor of 8.42 × 10⁴. The diluted sample also has the broader barrier, and the square root contributes a further factor of 2.19. Together, the attempt overstates the shelf life of the stored concentrate by a factor of 1.84 × 10⁵: it promises 7.84 × 10⁴ years where the model gives 156 days.

The same slip made in the other direction errs on the opposite side. Suppose that the barrier of the concentrate is known and the halving time of the diluted slurry is wanted. Since $n_d=n_c/f$, the correct ratio is

$$\frac{t_{1/2,d}}{t_{1/2,c}}=f\,\frac{W_d}{W_c}.$$

A fixed barrier leaves the factor $f$ alone, so it predicts that the diluted slurry lasts 10 times as long as the concentrate. The model gives 1.84 × 10⁶ times as long.

A fixed barrier is correct in this model when $\kappa$ stays fixed, that is, when the diluting liquid has the salt concentration $s_c$. Then $W_d=W_c$, and the halving time grows by the factor $f$ through the number density.